# Carbon pseudo-atom energy compared with the sum of four ionization energies: a program that tests the result

```python
"""
Result under test: the energy of a four-electron carbon pseudo-atom is minus
the sum of its own four ionization energies. It differs from the all-electron
quantity E(C)-E(C4+) by the accumulated error of the effective core potential.

Symbols: AE = all-electron, PS = pseudo-atom (ccECP), HF = Hartree-Fock,
Ec = correlation energy, L = largest angular momentum in the basis.
Energies are in hartree. AE uses spin-free one-electron X2C unless stated.
CCSD(T) is used; for two correlated electrons CCSD is already complete.
The AE contribution of f functions is a composite of CCSD(T) and MP2.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
from itertools import count
import h5py
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal
from pyscf import gto, scf, cc, mp, fci, lib

lib.num_threads(1)
scratch_number = count()


def memory_scratch(*args, **kwargs):
    """Scratch storage for PySCF held in memory, with no disk file."""
    return h5py.File("scratch%d" % next(scratch_number), "w",
                     driver="core", backing_store=False, block_size=2**22)


lib.H5TmpFile = memory_scratch
lib.misc.H5TmpFile = memory_scratch

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
STATED_VALENCE_ENERGY = -5.44
SPIN = {0: 2, 1: 1, 2: 0, 3: 1, 4: 0}

# Each row of the potential: power n (radial factor r**(n-2)), exponent, factor
LOCAL = [(1, 14.43502, 4.00000), (3, 8.39889, 57.74008),
         (2, 7.38188, -25.81955)]
S_ONLY = [(2, 7.76079, 52.13345)]
ecp_text = "C nelec 2\nC ul\n"
ecp_text += "".join("%d %.8f %.8f\n" % row for row in LOCAL)
ecp_text += "C S\n" + "".join("%d %.8f %.8f\n" % row for row in S_ONLY)
ECP = gto.basis.parse_ecp(ecp_text)

S_EXP = [0.07 * 2.6**k for k in range(12)]
P_EXP = [0.12 * 3.2**k for k in range(5)]
D_EXP = [0.3 * 3.2**k for k in range(3)]
F_EXP = [0.5, 1.7]
G_EXP = [1.2]


def make_atom(charge, basis, pseudo):
    return gto.M(atom="C 0 0 0", basis={"C": basis}, charge=charge,
                 spin=SPIN[charge], ecp={"C": ECP} if pseudo else {},
                 verbose=0)


def mean_field(mol, relativistic):
    mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    mf.chkfile = None
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


# One contracted core function: the 1s orbital of C4+ in all s functions
core_mol = make_atom(4, [[0, [a, 1.0]] for a in S_EXP], False)
core_orbital = mean_field(core_mol, True).mo_coeff[:, 0]
CORE_SHELL = [0] + [[float(core_mol.bas_exp(i)[0]), float(core_orbital[i])]
                    for i in range(core_mol.nbas)]


def make_basis(lmax, pseudo):
    """Common valence functions; AE also receives the contracted core."""
    sets = [S_EXP[:7], P_EXP, D_EXP, F_EXP, G_EXP]
    shells = [[l, [a, 1.0]] for l in range(lmax + 1) for a in sets[l]]
    return shells if pseudo else [CORE_SHELL] + shells


def correlation(mf, frozen=0):
    solver = cc.CCSD(mf, frozen=frozen)
    solver.conv_tol = 1e-6
    solver.conv_tol_normt = 3e-4
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    energy = solver.e_corr
    if mf.mol.nelectron - 2 * frozen > 2:
        energy += solver.ccsd_t()
    return float(energy)


def mp2_correlation(mf):
    return float(mp.MP2(mf).kernel(with_t2=False)[0])


def one_electron_energy(mol):
    h = scf.hf.get_hcore(mol)
    return float(eigh(h, mol.intor("int1e_ovlp"), eigvals_only=True)[0])


def extrapolate(e_d, e_f):
    """Limit from L=2 and L=3 if the remainder goes as (L+1)**-3."""
    return e_f + (e_f - e_d) * 4.0**-3 / (3.0**-3 - 4.0**-3)


# All charge states with s, p and d functions
ae_hf, ae_c, ps_hf, ps_c = {}, {}, {4: 0.0}, {3: 0.0, 4: 0.0}
ae_mp2 = {}
for q in range(5):
    mf = mean_field(make_atom(q, make_basis(2, False), False), True)
    ae_hf[q], ae_c[q] = mf.e_tot, correlation(mf)
    if q in (0, 4):
        ae_mp2[q] = mp2_correlation(mf)
    if q == 0:
        frozen_c = correlation(mf, frozen=1)
for q in range(3):
    mf = mean_field(make_atom(q, make_basis(2, True), True), False)
    ps_hf[q], ps_c[q] = mf.e_tot, correlation(mf)
    if q == 0:
        ps_mp2 = mp2_correlation(mf)
ps_hf[3] = one_electron_energy(make_atom(3, make_basis(2, True), True))
ae = {q: ae_hf[q] + ae_c[q] for q in range(5)}
ps = {q: ps_hf[q] + ps_c[q] for q in range(5)}
ion_ae = [ae[q + 1] - ae[q] for q in range(4)]
ion_ps = [ps[q + 1] - ps[q] for q in range(4)]
diff_d = ps[0] - (ae[0] - ae[4])

# Independent radial solution of the one-electron pseudo-ion
step = 0.005
r = step * np.arange(1, 3001)
potential = -4.0 / r
for n, exponent, factor in LOCAL + S_ONLY:
    potential += factor * r**(n - 2) * np.exp(-exponent * r**2)
radial = eigh_tridiagonal(1 / step**2 + potential,
                         np.full(len(r) - 1, -0.5 / step**2),
                         eigvals_only=True, select="i",
                         select_range=(0, 0))[0]
assert abs(radial - ps_hf[3]) < 5e-4  # grid and Gaussian-basis errors

# Correlation treatment checked by full CI in a small common basis
small = [[0, [a, 1.0]] for a in S_EXP[1:5]]
small += [[1, [a, 1.0]] for a in P_EXP[1:3]] + [[2, [0.6, 1.0]]]
small_mol = make_atom(0, small, True)
small_mf = mean_field(small_mol, False)
small_cc = small_mf.e_tot + correlation(small_mf)
ro_mf = scf.ROHF(small_mol)
ro_mf.chkfile = None
ro_mf.conv_tol = 1e-9
ro_mf.kernel()
assert ro_mf.converged
small_fci = float(fci.FCI(ro_mf).kernel()[0])
assert abs(small_cc - small_fci) < 2e-3

# Add f functions: CCSD(T) for PS, MP2 for the AE-minus-PS change
mf = mean_field(make_atom(0, make_basis(3, True), True), False)
ps0_hf_f, ps0_c_f = mf.e_tot, correlation(mf)
ps_f_mp2 = mp2_correlation(mf) - ps_mp2
ae_hf_f, ae_mp2_f = {}, {}
for q in (0, 4):
    mf = mean_field(make_atom(q, make_basis(3, False), False), True)
    ae_hf_f[q], ae_mp2_f[q] = mf.e_tot, mp2_correlation(mf)
ae_f_mp2 = (ae_mp2_f[0] - ae_mp2_f[4]) - (ae_mp2[0] - ae_mp2[4])
ps_f_cc = ps0_c_f - ps_c[0]
ae_val_c = ae_c[0] - ae_c[4]
ae_val_c_f = ae_val_c + ps_f_cc + ae_f_mp2 - ps_f_mp2
ae_val_hf_f = ae_hf_f[0] - ae_hf_f[4]
ae_val_f = ae_val_hf_f + ae_val_c_f
ps_val_f = ps0_hf_f + ps0_c_f
diff_f = ps_val_f - ae_val_f
ae_limit = ae_val_hf_f + extrapolate(ae_val_c, ae_val_c_f)
ps_limit = ps0_hf_f + extrapolate(ps_c[0], ps0_c_f)

# Test the extrapolation law by g functions in the two-electron pseudo-ion
c2_f = correlation(mean_field(make_atom(2, make_basis(3, True), True), False))
c2_g = correlation(mean_field(make_atom(2, make_basis(4, True), True), False))
g_found = c2_g - c2_f
g_expected = (c2_f - ps_c[2]) * (4.0**-3 - 5.0**-3) / (3.0**-3 - 4.0**-3)
# Few radial functions per L: the law can only hold within a modest factor
assert 0.4 < g_found / g_expected < 2.5

# Scalar relativity at HF level, with uncontracted s and p functions
sp_basis = [[0, [a, 1.0]] for a in S_EXP] + [[1, [a, 1.0]] for a in P_EXP]
hf_valence = {}
for relativistic in (True, False):
    e_atom, e_core = [
        mean_field(make_atom(q, sp_basis, False), relativistic).e_tot
        for q in (0, 4)]
    hf_valence[relativistic] = e_atom - e_core
rel_shift = hf_valence[True] - hf_valence[False]

# Separate contributions to the pseudo-minus-real difference
hf_part = ps_hf[0] - (ae_hf[0] - ae_hf[4])
valence_part = ps_c[0] - frozen_c
core_valence = ae_val_c - frozen_c

assert abs(ion_ps[0] - ion_ae[0]) < 3e-3
assert abs(diff_f - diff_d) < 3e-3
assert abs(ae_limit - STATED_VALENCE_ENERGY) < 0.01
assert abs(rel_shift) < 5e-3
assert core_valence < 0

print("Energies in hartree unless another unit is given")
print("ECP local rows (n, exponent in bohr^-2, factor):", LOCAL)
print("ECP extra s row (n, exponent in bohr^-2, factor):", S_ONLY)
print("Ionization energies, spd basis: step, AE, PS, AE-PS")
for q in range(4):
    print(f"  {q+1}  {ion_ae[q]:.5f}  {ion_ps[q]:.5f}  "
          f"{ion_ae[q]-ion_ps[q]:+.5f}")
print(f"Sum, spd basis: AE {sum(ion_ae):.5f}, PS {sum(ion_ps):.5f}")
print(f"AE total energy C, spd: {ae[0]:.5f}")
print(f"AE total energy C4+, spd: {ae[4]:.5f}")
print(f"PS C3+ energy: Gaussian {ps_hf[3]:.6f}, radial grid {radial:.6f}")
print(f"PS C small basis: CCSD(T) {small_cc:.5f}, full CI {small_fci:.5f}")
print("Ledger for E_PS - [E_AE(C)-E_AE(C4+)], spd basis")
print(f"  Hartree-Fock difference: {hf_part:+.5f}")
print(f"  PS valence Ec: {ps_c[0]:.5f}")
print(f"  AE frozen-core valence Ec: {frozen_c:.5f}")
print(f"  valence Ec difference PS-AE: {valence_part:+.5f}")
print(f"  AE core-related Ec change: {core_valence:+.5f}")
print(f"  minus core-related Ec change: {-core_valence:+.5f}")
print(f"  total difference: {diff_d:+.5f}")
print(f"Scalar-relativistic shift of AE valence energy, HF: {rel_shift:+.5f}")
print(f"f contribution to Ec: PS CCSD(T) {ps_f_cc:+.5f}, "
      f"PS MP2 {ps_f_mp2:+.5f}, AE MP2 {ae_f_mp2:+.5f}")
print(f"Valence energy, spdf: AE composite {ae_val_f:.5f}, PS {ps_val_f:.5f}")
print(f"Difference PS-AE, spdf: {diff_f:+.5f}")
print(f"C2+ g contribution: found {g_found:+.5f}, law {g_expected:+.5f}")
print(f"Extrapolation added: AE {ae_limit-ae_val_f:+.5f}, "
      f"PS {ps_limit-ps_val_f:+.5f}")
print(f"Extrapolated AE valence energy: {ae_limit:.4f}")
print(f"Extrapolated PS energy: {ps_limit:.4f}")
print(f"Extrapolated difference PS-AE: {ps_limit-ae_limit:+.4f}")
print(f"Stated valence energy: {STATED_VALENCE_ENERGY:.2f}")
print(f"PS minus stated value: {ps_limit-STATED_VALENCE_ENERGY:+.3f}")
print(f"Extrapolated PS energy in eV: {ps_limit*HARTREE_EV:.2f}")
print(f"Extrapolated difference PS-AE in eV: "
      f"{(ps_limit-ae_limit)*HARTREE_EV:+.2f}")
print("verified")
```

Running it gives:

```
Energies in hartree unless another unit is given
ECP local rows (n, exponent in bohr^-2, factor): [(1, 14.43502, 4.0), (3, 8.39889, 57.74008), (2, 7.38188, -25.81955)]
ECP extra s row (n, exponent in bohr^-2, factor): [(2, 7.76079, 52.13345)]
Ionization energies, spd basis: step, AE, PS, AE-PS
  1  0.40859  0.40928  -0.00069
  2  0.89047  0.89197  -0.00150
  3  1.75818  1.75810  +0.00009
  4  2.36947  2.34791  +0.02156
Sum, spd basis: AE 5.42671, PS 5.40725
AE total energy C, spd: -37.83471
AE total energy C4+, spd: -32.40800
PS C3+ energy: Gaussian -2.347906, radial grid -2.348193
PS C small basis: CCSD(T) -5.21657, full CI -5.21684
Ledger for E_PS - [E_AE(C)-E_AE(C4+)], spd basis
  Hartree-Fock difference: +0.01307
  PS valence Ec: -0.08833
  AE frozen-core valence Ec: -0.08685
  valence Ec difference PS-AE: -0.00148
  AE core-related Ec change: -0.00786
  minus core-related Ec change: +0.00786
  total difference: +0.01946
Scalar-relativistic shift of AE valence energy, HF: -0.00142
f contribution to Ec: PS CCSD(T) -0.00544, PS MP2 -0.00663, AE MP2 -0.00670
Valence energy, spdf: AE composite -5.43223, PS -5.41270
Difference PS-AE, spdf: +0.01953
C2+ g contribution: found -0.00008, law -0.00007
Extrapolation added: AE -0.00402, PS -0.00397
Extrapolated AE valence energy: -5.4363
Extrapolated PS energy: -5.4167
Extrapolated difference PS-AE: +0.0196
Stated valence energy: -5.44
PS minus stated value: +0.023
Extrapolated PS energy in eV: -147.40
Extrapolated difference PS-AE in eV: +0.53
verified
```
